Volatility minimum over solid TiBr₃ when the vapour contains a dimer

1. Premises

Pure solid TiBr₃ is in equilibrium with an ideal gas at fixed temperature. The bromine partial pressure p(Br₂) is varied over a range in which TiBr₃ remains the condensed phase. Write y = p(Br₂)/p₀ with the reference pressure p₀ = 1 Pa, and x = ln y.

The titanium vapours are TiBr₂, TiBr₃, TiBr₄ and, as an assumption of this model, the dimer Ti₂Br₆. Their formation reactions are

TiBr₃(s) ⇌ TiBr₂(g) + ½ Br₂(g)
TiBr₃(s) ⇌ TiBr₃(g)
TiBr₃(s) + ½ Br₂(g) ⇌ TiBr₄(g)
2 TiBr₃(s) ⇌ Ti₂Br₆(g)

The solid has unit activity, so the law of mass action gives

p₂ = A₂ y^(−1/2),  p₃ = A₃,  p₄ = A₄ y^(1/2),  p_D = A_D.

Each A is the partial pressure of its species at y = 1. The assumed values are A₂ = 0.001 Pa, A₃ = 0.05 Pa, A₄ = 10 Pa and A_D = 0.05 Pa. All numerical results below belong to this model.

The total metal pressure P counts titanium atoms, so a dimer counts twice:

P = p₂ + p₃ + p₄ + 2p_D.

With this definition P/(RT) is the amount of titanium per volume of gas.

2. The monometallic result

Suppose first that every vapour molecule MXₙ holds one metal atom, over a condensed halide MXₘ. Forming MXₙ consumes (n − m)/2 molecules of X₂, so pₙ varies as exp[(n − m)x/2]. With P = Σ pₙ and averages weighted by pₙ/P,

d ln P/dx = Σ pₙ(n − m)/(2P) = (n̄ − m)/2.

Differentiating once more gives the mean square of (n − m)/2 minus the square of its mean:

d² ln P/dx² = var(n)/4 ≥ 0.

An interior minimum therefore has n̄ = m. The premise behind this result is one metal atom per molecule.

3. Wrong attempt

WRONG: the following four lines contain an error, and their answer is false.

W1. The total metal pressure is P = p₂ + p₃ + p₄ + 2p_D.

W2. The dimer has n = 6, so the monometallic formula applies with m = 3:
d ln P/dx = (n̄ − 3)/2, where n̄ = (2p₂ + 3p₃ + 4p₄ + 6·2p_D)/P.

W3. At the minimum n̄ = 3. Multiplying n̄ − 3 by P gives
−p₂ + p₄ + 6p_D = 0.

W4. With s = √y and the pressure laws of section 1, this becomes A₄s² + 6A_D s − A₂ = 0. The positive root is
s = [√(A₂A₄ + 9A_D²) − 3A_D]/A₄.
The wrong answer is a minimum at p(Br₂) = 9.17 × 10⁻⁶ Pa.

4. The symptom

Put the claimed pressure into P itself. There P = 0.511 Pa. Double the bromine pressure, and P falls to 0.426 Pa.

This rules out the claimed minimum. P is a sum of positive terms, each constant or exponential in x, so P is convex in x. Any stationary point would be its lowest point, and no other bromine pressure could give a smaller P.

The slope confirms it. Direct differentiation of P at the claimed pressure gives d ln P/dx = −0.294, whereas a minimum requires zero.

5. The faulty line

The faulty line is W2. It gives the dimer the exponent (6 − 3)/2 = 3/2, which would belong to

TiBr₃(s) + 3/2 Br₂(g) → Ti₂Br₆(g).

Bromine balances in this equation, but titanium does not: there is one atom on the left and two on the right. The balanced reaction takes two formula units of solid, which supply all six bromine atoms. It consumes no Br₂, so the correct exponent is 0.

Line W1 is sound. Counting the dimer twice in P corrects its weight, but leaves its response to bromine still to be found.

6. Mended derivation

Let species i be MₐXₙ, with a = aᵢ metal atoms and n = nᵢ halogen atoms. The balanced reaction is

a MXₘ(s) + (n − am)/2 X₂(g) ⇌ MₐXₙ(g).

Its partial pressure therefore varies as exp(eᵢx), with

eᵢ = (nᵢ − aᵢm)/2.

The total metal pressure is P = Σ aᵢpᵢ. Let wᵢ = aᵢpᵢ/P be the fraction of the vapour's metal atoms carried by species i, and let ⟨ ⟩ denote an average with these weights. Then

d ln P/dx = Σ wᵢeᵢ = (⟨n⟩ − m⟨a⟩)/2,

d² ln P/dx² = ⟨e²⟩ − ⟨e⟩² = var(n − am)/4 ≥ 0.

An interior minimum has ⟨n⟩ = m⟨a⟩. Setting every a = 1 recovers the monometallic result.

Replacing n by the halogen-to-metal ratio n/a is not a general repair. It gives the exponent (n/a − m)/2, which is eᵢ divided by a. For Ti₂Br₆ both exponents are zero, so the mistake is hidden. For a dimer M₂Xₙ with n = 2m + 2, the correct exponent is 1 and the ratio gives 1/2.

For the four vapours over TiBr₃ the exponents are −1/2, 0, 1/2 and 0. Hence

d ln P/dx = (p₄ − p₂)/(2P).

The slope vanishes when p₂ = p₄, that is, when A₂ y^(−1/2) = A₄ y^(1/2). The minimum lies at

y* = A₂/A₄,  p*(Br₂) = p₀A₂/A₄ = 1.00 × 10⁻⁴ Pa,

and its value is

P_min = 2√(A₂A₄) + A₃ + 2A_D = 0.350 Pa.

The second derivative of ln P there is (p₂ + p₄)/(4P_min) = 0.143, which is positive. The dimer raises the floor of the curve by 2A_D and leaves the position of the minimum unchanged.

7. Size of the error

Define r = 3A_D/√(A₂A₄), which is 1.50 in the model. Dividing the root in W4 by √y* = √(A₂/A₄) and squaring gives

y_wrong/y* = [√(1 + r²) − r]².

For r > 0 this ratio is below 1, so the slip places the minimum at too low a bromine pressure. Here the correct pressure is 10.9 times the wrong one.

The metal pressure at the wrong point exceeds the true minimum by

P_wrong − P_min = 2√(A₂A₄)[√(1 + r²) − 1] = 0.161 Pa.

To obtain this, set g = √(1 + r²) − r. At the wrong point p₄ = g√(A₂A₄) and p₂ = √(A₂A₄)/g, while p₃ and p_D are unchanged. Since 1/g = √(1 + r²) + r, the sum g + 1/g equals 2√(1 + r²).

The ratio P_wrong/P_min is 1.46. Consider a gas stream that leaves the solid saturated, with the volume flow V̇ measured at the equilibrium temperature. It carries away titanium at the rate PV̇/(RT). At equal V̇, a process set to the wrong minimum therefore removes 1.46 times as much titanium as one set to the true minimum.

Both errors vanish as A_D → 0, because then r → 0. They grow with r: a larger dimer pressure moves the false minimum further from the true one.